# Poole-Frenkel barrier lowering at a deep donor in silicon: verification in Python

```python
"""Poole-Frenkel lowering for an electron leaving a donor in silicon.

Result under test: a centre left with charge Z*e in a field F has its
one-dimensional escape barrier lowered by
    Delta = 2*sqrt(Z*A*F),   A = e^2/(4*pi*eps0*eps_r),
which is about 70 meV for Z = 1, F = 100 kV/cm, eps_r = 11.7.
Internal units: eV, nm, V/nm (so e*F in eV/nm has the same number as F).
The coordinate x points along the electric force on the electron.
Masses, binding energies, lattice constant and breakdown field are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9       # eV nm
HBAR2_M0 = const.hbar**2 / (const.m_e * const.e) * 1e18       # eV nm^2
KB = const.k / const.e                                       # eV/K

eps_r = 11.7
field = 100 * 1e-4            # 1 kV/cm = 1e-4 V/nm
temperature = 300.0
binding = 0.30                # deep donor, eV
shallow = 0.045               # shallow donor, eV
mass_t, mass_l = 0.19, 0.92   # silicon valley masses / electron mass
doping = 1e16                 # cm^-3
lattice = 0.543               # nm
breakdown = 300.0             # kV/cm, light doping; about 400 at 1e16 cm^-3
kT = KB * temperature


def potential(x, y=0.0, z=0.0, charge=1, eps=eps_r, force=field):
    r = np.sqrt(x * x + y * y + z * z)
    return -charge * COULOMB / (eps * r) - force * x


def numerical_top(charge=1, eps=eps_r, force=field, cosine=1.0):
    """Maximum of the potential energy on a ray; returns distance, lowering."""
    sine = np.sqrt(1 - cosine**2)

    def negative(log_r):
        r = np.exp(log_r)
        return -potential(r * cosine, r * sine, 0.0, charge, eps, force)

    found = minimize_scalar(negative, bounds=(-3, 10), method="bounded",
                            options={"xatol": 1e-10})
    return np.exp(found.x), found.fun


def lowering_formula(charge, eps, force):
    return np.sqrt(charge * const.e * force * 1e9
                   / (np.pi * const.epsilon_0 * eps))


# Barrier top and lowering: numerical maximum against the formulas
for charge, eps, force in [(1, 11.7, 0.01), (2, 11.7, 0.01),
                           (1, 16.0, 0.003), (1, 11.7, 0.04)]:
    distance, drop = numerical_top(charge, eps, force)
    assert abs(drop / lowering_formula(charge, eps, force) - 1) < 1e-8
    # a flat maximum fixes its position only to about sqrt(rounding error)
    assert abs(distance / np.sqrt(charge * COULOMB / eps / force) - 1) < 1e-5

A = COULOMB / eps_r
x0 = np.sqrt(A / field)
delta = lowering_formula(1, eps_r, field)
delta_double = lowering_formula(2, eps_r, field)
assert abs(delta - 0.070) < 0.0005

# Field that removes the whole barrier of a shallow donor
closing_field = shallow**2 / (4 * A)
assert abs(numerical_top(force=closing_field)[1] - shallow) < 1e-9
assert delta > shallow and delta < binding

# Directional average: barrier searched on each ray, then integrated
gamma = delta / kT
enhancement_1d = np.exp(gamma)
enhancement_3d = 0.5 + (1 + (gamma - 1) * np.exp(gamma)) / gamma**2
nodes, weights = np.polynomial.legendre.leggauss(100)
angles = (nodes + 1) * np.pi / 4
ray_drops = np.array([numerical_top(cosine=np.cos(a))[1] for a in angles])
forward = np.sum(weights * np.pi / 4 * np.sin(angles)
                 * np.exp(ray_drops / kT)) / 2
assert abs((forward + 0.5) / enhancement_3d - 1) < 1e-3
assert np.allclose(ray_drops, delta * np.sqrt(np.cos(angles)), rtol=1e-6)

# Curvatures at the saddle by finite differences
h = 0.01
top = potential(x0)
curve_x = (potential(x0 + h) - 2 * top + potential(x0 - h)) / h**2
curve_y = (potential(x0, h) - 2 * top + potential(x0, -h)) / h**2
assert abs(curve_x / (-2 * A / x0**3) - 1) < 1e-3
assert abs(curve_y / (A / x0**3) - 1) < 1e-3


def quantum(mass, curvature):
    """hbar*omega in eV for a given mass and size of curvature."""
    return np.sqrt(HBAR2_M0 / mass * curvature)


def along_factor(mass):
    half = quantum(mass, 2 * A / x0**3) / kT / 2
    return half / np.sin(half)


def across_factor(mass):
    half = quantum(mass, A / x0**3) / kT / 2
    return half / np.sinh(half)


def action(depth, mass):
    """WKB exponent through the true barrier, at 'depth' below its top."""
    total = delta + depth
    root = np.sqrt(total**2 - 4 * A * field)
    outer = (total + root) / (2 * field)
    inner = A / (field * outer)
    phase = nodes * np.pi / 2
    x = (inner + outer) / 2 + (outer - inner) / 2 * np.sin(phase)
    excess = np.maximum(potential(x) + total, 0)
    jacobian = (outer - inner) / 2 * np.cos(phase) * np.pi / 2
    wave = np.sqrt(2 * mass * excess / HBAR2_M0)
    return 2 * np.sum(weights * wave * jacobian)


def thermal_transmission(mass):
    """Thermal average of transmission relative to classical passage."""
    hw = quantum(mass, 2 * A / x0**3)
    below = quad(lambda d: np.exp(d / kT) / (1 + np.exp(action(d, mass)))
                 / kT, 0, binding - delta, limit=200)[0]
    above = quad(lambda d: np.exp(-d / kT)
                 / (1 + np.exp(-2 * np.pi * d / hw)) / kT, 0, 30 * kT)[0]
    return below + above


# The parabolic tunnelling factor against WKB through the true barrier below
# its top. Both use the parabola's transmission above the top, so their
# agreement is partly built in. An exact one-dimensional wave solution for a
# pure Coulomb centre gives about 1.01 for both masses.
wkb_t = thermal_transmission(mass_t)
wkb_l = thermal_transmission(mass_l)
assert abs(wkb_t / along_factor(mass_t) - 1) < 0.05
assert abs(wkb_l / along_factor(mass_l) - 1) < 0.05

# Transverse factor against the explicit sum over oscillator levels
for mass in (mass_t, mass_l):
    v = quantum(mass, A / x0**3) / kT
    level_sum = np.sum(np.exp(-(np.arange(400) + 0.5) * v))
    assert abs(level_sum * v / across_factor(mass) - 1) < 1e-8

# Field along a cube axis: valley long axis parallel or perpendicular to it.
# Both products use the parabolic tunnelling factor. With the exact wave
# solution the perpendicular one falls to about 0.92, so a net gain above 1
# is not established.
valley_parallel = along_factor(mass_l) * across_factor(mass_t)**2
valley_perpendicular = (along_factor(mass_t) * across_factor(mass_t)
                        * across_factor(mass_l))
assert max(abs(valley_parallel - 1), abs(valley_perpendicular - 1)) < 0.2

# Direct tunnelling from the level against thermal escape
direct_exponent = action(binding - delta, mass_t)
thermal_exponent = (binding - delta) / kT
assert direct_exponent > thermal_exponent + 10

# Other neglected effects
decay_length = np.sqrt(HBAR2_M0 / (2 * mass_t * binding))
stark = (field * decay_length)**2 / binding
density = doping * 1e-21                                     # nm^-3
field_change = 4 * np.pi * A * density * x0                  # V/nm
depletion = field / (4 * np.pi * A * density)                # nm
spacing = density**(-1 / 3)
neighbour_field = A / spacing**2
assert stark < 0.01 * delta
assert max(field_change, neighbour_field) < 0.02 * field


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Field", field * 1e4, "kV/cm", 0)
show("Dielectric constant", eps_r, "", 1)
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", kT * 1e3, "meV", 2)
show("e^2/(4 pi eps0)", COULOMB, "eV nm", 4)
show("A = e^2/(4 pi eps0 eps_r)", A, "eV nm", 4)
show("Force eF", field * 1e3, "meV/nm", 1)
show("Barrier-top distance x0", x0, "nm", 3)
show("Coulomb term at x0", -A / x0 * 1e3, "meV", 2)
show("Field term at x0", -field * x0 * 1e3, "meV", 2)
show("Lowering, formula", delta * 1e3, "meV", 2)
show("Lowering, numerical maximum", numerical_top()[1] * 1e3, "meV", 2)
show("Lowering if charge left is +2e", delta_double * 1e3, "meV", 2)
show("Deep donor binding (rough)", binding * 1e3, "meV", 0)
show("Deep donor barrier left", (binding - delta) * 1e3, "meV", 1)
show("Shallow donor binding (rough)", shallow * 1e3, "meV", 0)
show("Field closing shallow barrier", closing_field * 1e4, "kV/cm", 1)
show("gamma = lowering/kT", gamma, "", 3)
show("1D rate enhancement, 300 K", enhancement_1d, "", 2)
show("1D rate enhancement, 400 K", np.exp(delta / (KB * 400)), "", 2)
show("Direction-averaged enhancement", enhancement_3d, "", 2)
show("Equivalent averaged lowering", kT * np.log(enhancement_3d) * 1e3,
     "meV", 1)
show("Transverse mass (rough)", mass_t, "m0", 2)
show("Longitudinal mass (rough)", mass_l, "m0", 2)
show("Tunnelling factor, light mass, parabola", along_factor(mass_t))
show("Tunnelling factor, light mass, WKB below top", wkb_t)
show("Tunnelling factor, heavy mass, parabola", along_factor(mass_l))
show("Tunnelling factor, heavy mass, WKB below top", wkb_l)
show("Transverse factor per direction, light mass", across_factor(mass_t))
show("Transverse factor per direction, heavy mass", across_factor(mass_l))
show("Net factor, parabolic saddle, valley parallel to field", valley_parallel)
show("Net factor, parabolic saddle, valley across field", valley_perpendicular)
show("Direct tunnelling exponent from level", direct_exponent, "", 1)
show("Thermal exponent (Eb - lowering)/kT", thermal_exponent, "", 1)
show("Decay length of bound state (estimate)", decay_length, "nm", 2)
show("Stark shift of level (generous estimate)", stark * 1e3, "meV", 2)
print(f"Doping: {doping:.0e} cm^-3")
show("Depletion width at this peak field", depletion, "nm", 0)
show("Voltage across depletion layer", field * depletion / 2, "V", 2)
show("Field change over x0", field_change * 1e4, "kV/cm", 2)
show("Cube root of volume per donor", spacing, "nm", 1)
show("Field of one donor at that distance", neighbour_field * 1e4, "kV/cm", 2)
show("Lattice constant (rough)", lattice, "nm", 3)
show("x0 / lattice constant", x0 / lattice, "", 1)
show("Breakdown field (rough, light doping)", breakdown, "kV/cm", 0)
show("Field / light-doping breakdown field", field * 1e4 / breakdown, "", 2)
print("OK")
```

Output:

```
Field: 100 kV/cm
Dielectric constant: 11.7
Temperature: 300 K
Thermal energy kT: 25.85 meV
e^2/(4 pi eps0): 1.4400 eV nm
A = e^2/(4 pi eps0 eps_r): 0.1231 eV nm
Force eF: 10.0 meV/nm
Barrier-top distance x0: 3.508 nm
Coulomb term at x0: -35.08 meV
Field term at x0: -35.08 meV
Lowering, formula: 70.16 meV
Lowering, numerical maximum: 70.16 meV
Lowering if charge left is +2e: 99.23 meV
Deep donor binding (rough): 300 meV
Deep donor barrier left: 229.8 meV
Shallow donor binding (rough): 45 meV
Field closing shallow barrier: 41.1 kV/cm
gamma = lowering/kT: 2.714
1D rate enhancement, 300 K: 15.09
1D rate enhancement, 400 K: 7.66
Direction-averaged enhancement: 4.15
Equivalent averaged lowering: 36.8 meV
Transverse mass (rough): 0.19 m0
Longitudinal mass (rough): 0.92 m0
Tunnelling factor, light mass, parabola: 1.158
Tunnelling factor, light mass, WKB below top: 1.134
Tunnelling factor, heavy mass, parabola: 1.030
Tunnelling factor, heavy mass, WKB below top: 1.027
Transverse factor per direction, light mass: 0.932
Transverse factor per direction, heavy mass: 0.985
Net factor, parabolic saddle, valley parallel to field: 0.895
Net factor, parabolic saddle, valley across field: 1.064
Direct tunnelling exponent from level: 44.9
Thermal exponent (Eb - lowering)/kT: 8.9
Decay length of bound state (estimate): 0.82 nm
Stark shift of level (generous estimate): 0.22 meV
Doping: 1e+16 cm^-3
Depletion width at this peak field: 647 nm
Voltage across depletion layer: 3.23 V
Field change over x0: 0.54 kV/cm
Cube root of volume per donor: 46.4 nm
Field of one donor at that distance: 0.57 kV/cm
Lattice constant (rough): 0.543 nm
x0 / lattice constant: 6.5
Breakdown field (rough, light doping): 300 kV/cm
Field / light-doping breakdown field: 0.33
OK
```
